# Interface segregation from the McLean isotherm: occupation, sensitivity and limits: verification in Python

```python
# Result under test: the McLean isotherm
#     x/(1-x) = c/(1-c) * exp(E/kT)
# gives x of about 3 percent for c = 1e-4, E = 0.5 eV, T = 1000 K.
# x: occupied fraction of interface sites; c: occupied fraction of interior
# sites at equilibrium; E: energy released by moving an impurity from the
# interior to the interface in exchange for a host atom.
# Example regime: phosphorus in polysilicon, rough typical parameters.
# Internal units: eV, nm, s, K.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.optimize import brentq
from scipy.special import gammaln, logsumexp, expit

k_ev = const.k / const.e
temperature = 1000.0
kT = k_ev * temperature
binding = 0.5
interior = 1e-4


def occupation(c, energy, thermal=kT):
    q = c / (1 - c) * np.exp(energy / thermal)
    return q / (1 + q)


def log_binomial(n, m):
    return gammaln(n + 1) - gammaln(m + 1) - gammaln(n - m + 1)


def counted(n_interface, n_interior, n_atoms, energy, attraction=0.0):
    """Average over all arrangements: interface and interior fractions."""
    m = np.arange(min(n_interface, n_atoms) + 1, dtype=float)
    released = energy * m + attraction * m**2 / (2 * n_interface)
    logs = (log_binomial(n_interface, m)
            + log_binomial(n_interior, n_atoms - m) + released / kT)
    mean = np.sum(m * np.exp(logs - logsumexp(logs)))
    return mean / n_interface, (n_atoms - mean) / n_interior


# Isotherm against explicit counting, at low and at high occupation
x = occupation(interior, binding)
x_count, c_count = counted(20000, 200000000, 20640, binding)
assert abs(x_count / occupation(c_count, binding) - 1) < 1e-3
x_high, c_high = counted(2000, 20000000, 201500, binding)
assert abs(x_high / occupation(c_high, binding) - 1) < 1e-3
dilute_high = c_high * np.exp(binding / kT)
assert dilute_high > 1 > x_high        # dilute formula fails here
assert round(100 * x) == 3

# Material numbers of the example (rough typical values)
lattice = 0.543                        # nm
grain = 100.0                          # nm, edge of cubic grains
volume_sites = 8 / lattice**3          # per nm^3
area_sites = 2 / lattice**2            # per nm^2
donors = interior * volume_sites       # per nm^3
sheet = x * area_sites                 # per nm^2

# Boundary area per volume of cubes: count faces between labelled cells
cells, edge = 12, 4
i, j, k = np.indices((cells,) * 3) // edge
labels = 9 * i + 3 * j + k
faces = sum(np.sum(labels != np.roll(labels, 1, axis=a)) for a in range(3))
assert abs(faces / cells**3 - 3 / edge) < 1e-12

# Depletion of the grains when 1e-4 is the total content
site_ratio = area_sites * (3 / grain) / volume_sites


def depleted_occupation(total, ratio, energy):
    K = np.exp(energy / kT)
    a = ratio * (K - 1)
    b = K * (total + ratio) + 1 - total
    return 2 * K * total / (b + np.sqrt(b * b - 4 * a * K * total))


x_depleted = depleted_occupation(interior, site_ratio, binding)
c_depleted = interior - site_ratio * x_depleted
n_bulk = 10000000
x_small, c_small = counted(round(site_ratio * n_bulk), n_bulk, 1000, binding)
assert abs(x_small / x_depleted - 1) < 2e-3

# Diffusion: uptake by a perfect sink, finite differences with D = c = 1
dx, dt = 0.05, 0.001
profile = np.ones(161)
profile[0] = 0.0
for step in range(1000):
    profile[1:-1] += dt / dx**2 * (profile[2:] - 2 * profile[1:-1]
                                   + profile[:-2])
uptake = dx * (np.sum(1 - profile) - 0.5 * (1 - profile[0]))
assert abs(uptake / (2 / np.sqrt(np.pi)) - 1) < 5e-3
D_prefactor, D_barrier = 4.0, 3.7      # cm^2/s and eV, rough
diffusivity = D_prefactor * np.exp(-D_barrier / kT)      # cm^2/s
# Least time at this D for large grains that start at c. A 100 nm grain that
# starts at c holds too few donors to reach x. D is that of lightly doped
# silicon; at this doping diffusion may be several times faster.
fill_time = np.pi * (sheet / (4 * donors))**2 / (diffusivity * 1e14)

# Fermi level from charge neutrality (donors fully ionized in the grain)
n_intrinsic = 1e-3                     # per nm^3, rough, at 1000 K
fermi_shift = kT * np.arcsinh(donors / (2 * n_intrinsic))
root = brentq(lambda y: n_intrinsic * (np.exp(y) - np.exp(-y)) - donors, 0, 20)
assert abs(fermi_shift - kT * root) < 1e-9
x_fermi = occupation(interior, binding + fermi_shift)
electrons = n_intrinsic * np.exp(fermi_shift / kT)

# Segregants that stay ionized: self-consistent repulsion
permittivity = 11.7                    # relative, rough
eps_over_e = permittivity * const.epsilon_0 * 1e-9 / const.e   # 1/(V nm)
screening = np.sqrt(eps_over_e * kT / (2 * electrons))         # nm


def charged_sheet(u):
    return 4 * eps_over_e * kT / screening * np.sinh(u / 2)


u_charged = brentq(lambda u: area_sites * occupation(interior, binding - kT * u)
                   - charged_sheet(u), 0, 10)
x_charged = occupation(interior, binding - kT * u_charged)
# Solve the screening equation with the field of that sheet
slope = -area_sites * x_charged / (2 * eps_over_e) * screening / kT
z = np.linspace(0, 12, 121)
guess = np.vstack([np.exp(-z), -np.exp(-z)])
solution = solve_bvp(lambda s, y: np.vstack([y[1], np.sinh(y[0])]),
                     lambda ya, yb: np.array([ya[1] - slope, yb[0]]),
                     z, guess, tol=1e-6)
assert solution.success
assert abs(solution.sol(0.0)[0] - u_charged) < 1e-3

# Gaussian spread of interface site energies
spread = 0.1                           # eV, rough
nodes, weights = np.polynomial.hermite_e.hermegauss(60)
weights = weights / weights.sum()
x_spread = np.sum(weights * occupation(interior, binding + spread * nodes))
spread_factor = np.exp(spread**2 / (2 * kT**2))
tiny = 1e-9
tiny_ratio = (np.sum(weights * occupation(tiny, binding + spread * nodes))
              / occupation(tiny, binding))
assert abs(tiny_ratio / spread_factor - 1) < 1e-3

# Mean-field attraction between segregants
attraction = 0.2                       # eV at full occupation, rough


def interacting_occupation(c):
    return brentq(lambda y: y - occupation(c, binding + attraction * y), 0, 1)


x_attract = interacting_occupation(interior)
x_pair, c_pair = counted(20000, 200000000, 20640, binding, attraction)
assert abs(x_pair / interacting_occupation(c_pair) - 1) < 1e-3

# One Boltzmann constant of excess entropy, and carrier degeneracy
x_entropy = occupation(interior, binding + kT)
dos_mass = 1.1                         # electron masses, rough
band_density = 2 * (2 * np.pi * dos_mass * const.m_e * const.k * temperature
                    / const.h**2)**1.5 * 1e-27                # per nm^3
filling = electrons / band_density
degeneracy = filling / 2**1.5
eta = np.log(filling) + degeneracy
# substitution energy = s^2 removes the square root at the band edge
fermi_integral = 4 / np.sqrt(np.pi) * quad(
    lambda s: s * s * expit(eta - s * s), 0, 8)[0]
assert abs(fermi_integral / filling - 1) < 1e-3


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("temperature", temperature, "K")
show("binding energy E", binding, "eV")
show("interior fraction c", interior)
show("thermal energy kT", kT, "eV", ".5f")
show("E/kT", binding / kT, "", ".4f")
show("Boltzmann factor exp(E/kT)", np.exp(binding / kT), "", ".1f")
show("dilute estimate c exp(E/kT)", 100 * interior * np.exp(binding / kT),
     "percent", ".3f")
show("odds q = x/(1-x)", x / (1 - x), "", ".5f")
show("interface occupation x", 100 * x, "percent", ".3f")
show("enrichment x/c", x / interior, "", ".1f")
show("x by counting arrangements", 100 * x_count, "percent", ".3f")
show("interior fraction in that count", c_count, "", ".5e")
show("high-occupation test, interior fraction", c_high, "", ".4e")
show("high-occupation test, counted x", 100 * x_high, "percent", ".2f")
show("high-occupation test, dilute estimate", 100 * dilute_high,
     "percent", ".1f")
for energy in (0.4, 0.6):
    show(f"x for E = {energy} eV", 100 * occupation(interior, energy),
         "percent", ".3f")
for temp in (900, 1100):
    show(f"x at {temp} K", 100 * occupation(interior, binding, k_ev * temp),
         "percent", ".3f")
show("lattice constant (rough)", lattice, "nm")
show("interior site density", volume_sites * 1e21, "cm^-3", ".3e")
show("boundary site density", area_sites * 1e14, "cm^-2", ".3e")
show("donor density in grain", donors * 1e21, "cm^-3", ".3e")
show("segregated atoms per area", sheet * 1e14, "cm^-2", ".3e")
show("grain edge (rough)", grain, "nm")
show("boundary sites per interior site r", site_ratio, "", ".5f")
show("x if 1e-4 is the total content", 100 * x_depleted, "percent", ".3f")
show("interior fraction left in that case", c_depleted, "", ".3e")
show("diffusion prefactor (rough)", D_prefactor, "cm^2/s")
show("diffusion activation energy (rough)", D_barrier, "eV")
show("diffusivity", diffusivity, "cm^2/s", ".2e")
show("least filling time at this D, large grains", fill_time, "s", ".2e")
show("that filling time in days", fill_time / 86400, "days", ".0f")
show("intrinsic carrier density (rough)", n_intrinsic * 1e21, "cm^-3", ".1e")
show("electron density in grain", electrons * 1e21, "cm^-3", ".3e")
show("Fermi level above intrinsic", fermi_shift, "eV", ".3f")
show("x if E refers to intrinsic level", 100 * x_fermi, "percent", ".1f")
show("relative permittivity (rough)", permittivity)
show("screening length", screening, "nm", ".2f")
show("repulsion if segregants ionized", kT * u_charged, "eV", ".3f")
show("x if segregants ionized", 100 * x_charged, "percent", ".2f")
show("site-energy spread (rough)", spread, "eV")
show("dilute factor from spread", spread_factor, "", ".3f")
show("x with site-energy spread", 100 * x_spread, "percent", ".2f")
show("attraction at full occupation (rough)", attraction, "eV")
show("x with attraction", 100 * x_attract, "percent", ".3f")
show("x with excess entropy of one k", 100 * x_entropy, "percent", ".2f")
show("density-of-states mass (rough)", dos_mass, "electron masses")
show("conduction-band effective density", band_density * 1e21, "cm^-3", ".2e")
show("degeneracy shift of Fermi level", 1000 * kT * degeneracy, "meV", ".2f")
print("finished without a failed check")
```

Output:

```
temperature: 1000 K
binding energy E: 0.5 eV
interior fraction c: 0.0001
thermal energy kT: 0.08617 eV
E/kT: 5.8023
Boltzmann factor exp(E/kT): 331.0
dilute estimate c exp(E/kT): 3.310 percent
odds q = x/(1-x): 0.03311
interface occupation x: 3.205 percent
enrichment x/c: 320.5
x by counting arrangements: 3.205 percent
interior fraction in that count: 9.99954e-05
high-occupation test, interior fraction: 9.9980e-03
high-occupation test, counted x: 76.98 percent
high-occupation test, dilute estimate: 331.0 percent
x for E = 0.4 eV: 1.027 percent
x for E = 0.6 eV: 9.556 percent
x at 900 K: 5.934 percent
x at 1100 K: 1.916 percent
lattice constant (rough): 0.543 nm
interior site density: 4.997e+22 cm^-3
boundary site density: 6.783e+14 cm^-2
donor density in grain: 4.997e+18 cm^-3
segregated atoms per area: 2.174e+13 cm^-2
grain edge (rough): 100 nm
boundary sites per interior site r: 0.00407
x if 1e-4 is the total content: 1.401 percent
interior fraction left in that case: 4.293e-05
diffusion prefactor (rough): 4 cm^2/s
diffusion activation energy (rough): 3.7 eV
diffusivity: 9.01e-19 cm^2/s
least filling time at this D, large grains: 4.12e+06 s
that filling time in days: 48 days
intrinsic carrier density (rough): 1.0e+18 cm^-3
electron density in grain: 5.189e+18 cm^-3
Fermi level above intrinsic: 0.142 eV
x if E refers to intrinsic level: 14.7 percent
relative permittivity (rough): 11.7
screening length: 2.32 nm
repulsion if segregants ionized: 0.107 eV
x if segregants ionized: 0.94 percent
site-energy spread (rough): 0.1 eV
dilute factor from spread: 1.961
x with site-energy spread: 5.46 percent
attraction at full occupation (rough): 0.2 eV
x with attraction: 3.464 percent
x with excess entropy of one k: 8.26 percent
density-of-states mass (rough): 1.1 electron masses
conduction-band effective density: 1.76e+20 cm^-3
degeneracy shift of Fermi level: 0.90 meV
finished without a failed check
```
